# Area of a perfect silicon loop rotating at constant atom number: test program

```python
"""
Result under test: a perfect dislocation loop in silicon, Burgers vector
b = (a/2)[101], moves from the (111) plane to the (101) plane normal to b.
With the number of stored atoms unchanged its true area is multiplied by
sqrt(2/3) = 0.8165, a reduction of about 18 percent.

Symbols: a = cubic lattice parameter, b = Burgers vector, n = loop normal,
R = loop radius, N = stored atoms in one loop, phi = angle between n and b.
Crystal geometry is done in units of a; results are printed in nm and cm.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

a_nm = sc.value("lattice parameter of silicon") * 1e9
burgers = np.array([0.5, 0.0, 0.5])
b_len = np.linalg.norm(burgers)
b_hat = burgers / b_len
n111 = np.ones(3) / np.sqrt(3)
axis_1 = np.array([1.0, 0.0, -1.0]) / np.sqrt(2)   # in (111), normal to b
axis_2 = np.cross(n111, axis_1)                    # in (111), tilted to b

# ---------- inputs of the example (round, rough typical values) ----------
radius_nm = 20.0
loops_per_cm2 = 5e9
depth_nm = 100.0
temp_C = 900.0
time_s = 60.0
D_prefactor = 3e3        # cm2/s, interstitial part of self-diffusion, rough
D_energy = 4.95          # eV, rough
surface_excess = 2.0     # relative supersaturation minus one, rough
loop_difference = 1.0    # supersaturation difference between loops, rough
image_width_nm = 1.0     # radius overestimate in an image, rough
expansion = 4e-6         # 1/K, linear thermal expansion, rough

# ---------- formulas to be tested ----------
ratio = np.sqrt(2 / 3)
density_111 = 8 / (np.sqrt(3) * a_nm**2)    # atoms per nm2 of loop
density_110 = 8 / (np.sqrt(2) * a_nm**2)
area_111 = np.pi * radius_nm**2
area_110 = ratio * area_111
radius_110 = radius_nm * (2 / 3) ** 0.25
N_formula = density_111 * area_111

# ---------- test: which <110> directions store atoms on (111) ----------
directions = []
for v in itertools.product((-1, 0, 1), repeat=3):
    if np.dot(v, v) == 2 and v > tuple(-x for x in v):
        directions.append(np.array(v) / np.sqrt(2))
cosines = np.array([abs(d @ n111) for d in directions])
n_in_plane = int(np.sum(cosines < 1e-12))
n_storing = int(np.sum(np.abs(cosines - ratio) < 1e-12))
assert len(directions) == 6 and n_in_plane == 3 and n_storing == 3

# ---------- test: count real lattice sites in the inserted slab ----------
R = radius_nm / a_nm
half = int(np.ceil(R)) + 2
grid = np.arange(-half, half + 1)
cells = np.stack(np.meshgrid(grid, grid, grid, indexing="ij"), -1)
cells = cells.reshape(-1, 3).astype(float)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
diamond = np.vstack([fcc, fcc + 0.25])
center = np.array([0.137, 0.211, 0.318])    # generic, avoids edge ties


def slab_feet(normal):
    """Sites between the cut plane and its copy shifted by b,
    carried back along b onto the cut plane."""
    feet = []
    for site in diamond:
        r = cells + (site - center)
        s = (r @ normal) / (burgers @ normal)
        keep = (s >= 0) & (s < 1)
        feet.append(r[keep] - s[keep, None] * burgers)
    return np.vstack(feet)


feet_111 = slab_feet(n111)
N_count = int(np.sum(np.sum(feet_111**2, axis=1) < R**2))
# boundary sites make a count differ from density times area by a little
assert abs(N_count / N_formula - 1) < 5e-3

feet_110 = slab_feet(b_hat)
dist_110 = np.sort(np.linalg.norm(feet_110, axis=1))
R_counted = 0.5 * (dist_110[N_count - 1] + dist_110[N_count])
ratio_counted = (R_counted / R) ** 2
assert abs(ratio_counted / ratio - 1) < 7e-3
assert abs(R_counted * a_nm / radius_110 - 1) < 4e-3
N_on_110 = np.sum(dist_110 < radius_110 / a_nm)
assert abs(N_on_110 / (density_110 * area_110) - 1) < 5e-3

# glide alone: the circle becomes its projection along b, an ellipse
short_vec = axis_2 - (axis_2 @ b_hat) * b_hat
short_axis = np.linalg.norm(short_vec)
p = feet_110 @ axis_1
q = feet_110 @ (short_vec / short_axis)
N_ellipse = int(np.sum((p / R)**2 + (q / (short_axis * R))**2 < 1))
assert abs(N_ellipse - N_count) <= 2        # rounding at the rim only
assert abs(short_axis - ratio) < 1e-12

# ---------- test: glide with polygon area vectors ----------
t = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
circle = radius_nm * (np.outer(np.cos(t), axis_1)
                      + np.outer(np.sin(t), axis_2))


def area_vector(points):
    return 0.5 * np.cross(points, np.roll(points, -1, axis=0)).sum(axis=0)


def perimeter(points):
    step = np.roll(points, -1, axis=0) - points
    return np.linalg.norm(step, axis=1).sum()


def glide_to_plane(points, normal):
    return points - np.outer((points @ normal) / (b_hat @ normal), b_hat)


S_start = area_vector(circle)
wave = 5 * np.sin(3 * t) + 3 * np.cos(t) + 2 * np.sin(t)
S_wavy = area_vector(circle + np.outer(wave, b_hat))
assert abs(S_wavy @ b_hat / (S_start @ b_hat) - 1) < 1e-10
assert np.linalg.norm(S_wavy - S_start) > 1.0     # the loop did change

final_loop = glide_to_plane(circle, b_hat)
S_final = area_vector(final_loop)
area_start = np.linalg.norm(S_start)
assert abs(np.linalg.norm(S_final) / area_start - ratio) < 1e-10
perimeter_ratio = perimeter(final_loop) / perimeter(circle)

phi_start = np.arccos(n111 @ b_hat)
side = n111 - (n111 @ b_hat) * b_hat
side /= np.linalg.norm(side)
for fraction in (0.25, 0.5, 0.75):
    phi = fraction * phi_start
    m = np.cos(phi) * b_hat + np.sin(phi) * side
    measured = np.linalg.norm(area_vector(glide_to_plane(circle, m)))
    assert abs(measured / area_start - ratio / np.cos(phi)) < 1e-10
    if fraction == 0.5:
        half_reduction = 1 - measured / area_start

# plan view on a (001) wafer
plan_start, plan_final = abs(S_start[2]), abs(S_final[2])
assert abs(plan_final / plan_start - 1) < 1e-10
b_flat = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)   # b in the wafer plane
flat_loop = circle - np.outer(circle @ b_flat, b_flat)
S_flat = area_vector(flat_loop)
assert abs(np.linalg.norm(S_flat) / area_start - ratio) < 1e-10
assert abs(S_flat[2]) < 1e-8 * area_start

# ---------- sizes of neglected effects ----------
kT = sc.k * (temp_C + 273.15) / sc.e
D_self = D_prefactor * np.exp(-D_energy / kT)          # cm2/s
n_Si = 8 / (a_nm * 1e-7) ** 3                          # cm^-3
R_cm = radius_nm * 1e-7
# diffusion resistance of the space outside an enclosing sphere
resistance = quad(lambda r: 1 / (4 * np.pi * r**2), 1, np.inf)[0] / R_cm
assert abs(resistance * 4 * np.pi * R_cm - 1) < 1e-8
exchange_rate = 4 * np.pi * R_cm * D_self * n_Si * loop_difference
exchange_fraction = exchange_rate * time_s / N_formula
gain_to_cancel = 1 / ratio - 1
time_to_cancel = gain_to_cancel * N_formula / exchange_rate
dose = N_formula * loops_per_cm2
surface_flux = D_self * n_Si * surface_excess / (depth_nm * 1e-7)
surface_loss = surface_flux * time_s
surface_fraction = surface_loss / dose
wide_ratio = ((radius_110 + image_width_nm)
              / (radius_nm + image_width_nm)) ** 2
hot_area_change = (1 + expansion * (temp_C - 20)) ** 2 - 1
# the neglected atom exchange must be small against the 18 percent
assert exchange_fraction < 0.05 and surface_fraction < 0.05
wrong_dose = density_111 * area_110 * loops_per_cm2

# ---------- output ----------
print(f"lattice parameter a = {a_nm:.4f} nm")
print(f"Burgers vector length = {b_len * a_nm:.4f} nm")
print(f"component of b normal to (111) = {burgers @ n111 * a_nm:.4f} nm")
print(f"angle between (111) normal and b = {np.degrees(phi_start):.2f} deg")
print(f"<110> directions in (111) / out of it = {n_in_plane} / {n_storing}")
print(f"atom density of loop on (111) = {density_111 * 1e14:.3e} cm^-2")
print(f"atom density of loop normal to b = {density_110 * 1e14:.3e} cm^-2")
print(f"area ratio, formula = {ratio:.4f}")
print(f"area reduction, formula = {100 * (1 - ratio):.2f} percent")
print(f"area ratio, from counting atoms = {ratio_counted:.4f}")
print(f"initial radius = {radius_nm:.1f} nm")
print(f"initial area = {area_111:.1f} nm2")
print(f"final area = {area_110:.1f} nm2")
print(f"final radius if circular = {radius_110:.2f} nm")
print(f"radius ratio if circular = {radius_110 / radius_nm:.4f}")
print(f"ellipse short semi-axis = {short_axis * radius_nm:.2f} nm")
print(f"perimeter ratio, ellipse to circle = {perimeter_ratio:.4f}")
print(f"atoms per loop, formula = {N_formula:.0f}")
print(f"atoms per loop on (111), counted = {N_count}")
print(f"atoms in glided ellipse, counted = {N_ellipse}")
print(f"plan-view area before, b=[101]/2 = {plan_start:.1f} nm2")
print(f"plan-view area after, b=[101]/2 = {plan_final:.1f} nm2")
print(f"plan-view area after, b=[110]/2 = {abs(S_flat[2]):.1f} nm2")
print(f"loop density = {loops_per_cm2:.1e} cm^-2")
print(f"stored dose = {dose:.3e} cm^-2")
print(f"dose if (111) density is misused = {wrong_dose:.3e} cm^-2")
print(f"anneal = {temp_C:.0f} degC for {time_s:.0f} s")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"self-diffusion prefactor (rough) = {D_prefactor:.0f} cm2/s")
print(f"self-diffusion energy (rough) = {D_energy:.2f} eV")
print(f"self-diffusion coefficient = {D_self:.2e} cm2/s")
print(f"silicon atom density = {n_Si:.3e} cm^-3")
print(f"supersaturation difference of loops (rough) = {loop_difference:.1f}")
print(f"loop exchange rate, bound = {exchange_rate:.2f} atoms/s")
print(f"loop exchange in anneal, bound = {100 * exchange_fraction:.2f} percent")
print(f"atom gain cancelling shrinkage = {100 * gain_to_cancel:.1f} percent")
print(f"time to reach that gain at bound rate = {time_to_cancel:.0f} s")
print(f"loop depth = {depth_nm:.0f} nm")
print(f"excess supersaturation at loops (rough) = {surface_excess:.1f}")
print(f"surface loss by diffusion, upper estimate = {surface_loss:.2e} cm^-2")
print(f"that loss / stored dose = {100 * surface_fraction:.2f} percent")
print(f"image-width error in radius (rough) = {image_width_nm:.1f} nm")
print(f"reduction seen with it = {100 * (1 - wide_ratio):.2f} percent")
print(f"thermal expansion (rough) = {expansion:.1e} 1/K")
print(f"area change 20 degC to anneal = {100 * hot_area_change:.2f} percent")
print(f"reduction at half rotation = {100 * half_reduction:.2f} percent")
print("success")
```

Printed output:

```
lattice parameter a = 0.5431 nm
Burgers vector length = 0.3840 nm
component of b normal to (111) = 0.3136 nm
angle between (111) normal and b = 35.26 deg
<110> directions in (111) / out of it = 3 / 3
atom density of loop on (111) = 1.566e+15 cm^-2
atom density of loop normal to b = 1.918e+15 cm^-2
area ratio, formula = 0.8165
area reduction, formula = 18.35 percent
area ratio, from counting atoms = 0.8166
initial radius = 20.0 nm
initial area = 1256.6 nm2
final area = 1026.0 nm2
final radius if circular = 18.07 nm
radius ratio if circular = 0.9036
ellipse short semi-axis = 16.33 nm
perimeter ratio, ellipse to circle = 0.9106
atoms per loop, formula = 19678
atoms per loop on (111), counted = 19682
atoms in glided ellipse, counted = 19682
plan-view area before, b=[101]/2 = 725.5 nm2
plan-view area after, b=[101]/2 = 725.5 nm2
plan-view area after, b=[110]/2 = 0.0 nm2
loop density = 5.0e+09 cm^-2
stored dose = 9.839e+13 cm^-2
dose if (111) density is misused = 8.033e+13 cm^-2
anneal = 900 degC for 60 s
thermal energy kT = 0.1011 eV
self-diffusion prefactor (rough) = 3000 cm2/s
self-diffusion energy (rough) = 4.95 eV
self-diffusion coefficient = 1.63e-18 cm2/s
silicon atom density = 4.994e+22 cm^-3
supersaturation difference of loops (rough) = 1.0
loop exchange rate, bound = 2.05 atoms/s
loop exchange in anneal, bound = 0.62 percent
atom gain cancelling shrinkage = 22.5 percent
time to reach that gain at bound rate = 2161 s
loop depth = 100 nm
excess supersaturation at loops (rough) = 2.0
surface loss by diffusion, upper estimate = 9.77e+11 cm^-2
that loss / stored dose = 0.99 percent
image-width error in radius (rough) = 1.0 nm
reduction seen with it = 17.52 percent
thermal expansion (rough) = 4.0e-06 1/K
area change 20 degC to anneal = 0.71 percent
reduction at half rotation = 14.33 percent
success
```
